# Scharfetter-Gummel fluxes for charged-dopant drift and diffusion: test program

```python
# RESULT UNDER TEST
# Charged-dopant transport dC/dt = d/dx [ D (dC/dx + C du/dx) ] with closed ends.
# C: concentration, D: diffusivity, u = z q psi/(kB T): reduced ion energy.
# Edge flux: J = (D/h) [B(du) C_left - B(-du) C_right], B(s) = s/(exp(s)-1).
# With implicit Euler steps this conserves dose, keeps C positive for any step,
# and gives zero flux for C proportional to exp(-u).
# Example units: nm, s, cm^-3; 1 cm^2/s = 1e14 nm^2/s; 1 nm = 1e-7 cm.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import expm, solve_banded
from scipy.sparse import diags
from scipy.special import erfc, ndtr


def bernoulli(s):
    s = np.asarray(s, dtype=float)
    safe = np.where(s == 0, 1.0, s)
    return np.where(s == 0, 1.0, safe / np.expm1(safe))


def edge_rates(widths, edge_diffusivity, u):
    """Coefficients of C_left and C_right in the edge flux."""
    spacing = 0.5 * (widths[1:] + widths[:-1])
    du = np.diff(u)
    scale = edge_diffusivity / spacing
    return scale * bernoulli(du), scale * bernoulli(-du)


def implicit_step(C, widths, right, left, dt, surface_loss=0.0):
    band = np.zeros((3, len(C)))
    band[0, 1:] = -dt * left
    band[1] = widths
    band[1, :-1] += dt * right
    band[1, 1:] += dt * left
    band[1, 0] += dt * surface_loss
    band[2, :-1] = -dt * right
    return solve_banded((1, 1), band, widths * C)


# --- Edge flux against direct integration of the constant-flux equation
for du in (-5.0, -0.3, 0.0, 0.3, 5.0):
    c_left, c_right = 2.0, 0.7
    J = float(bernoulli(du) * c_left - bernoulli(-du) * c_right)
    shot = solve_ivp(lambda x, c: -du * c - J, (0, 1), [c_left],
                     method="DOP853", rtol=1e-11, atol=1e-12)
    assert abs(shot.y[0, -1] - c_right) < 1e-7

# --- Symbolic zero-flux identity, with E = exp(du)
E = sp.symbols("E", positive=True)
B_plus = sp.log(E) / (E - 1)
B_minus = -sp.log(E) / (1 / E - 1)
assert sp.simplify(B_plus - B_minus / E) == 0

# --- Rough potential, irregular mesh, irregular diffusivity
rng = np.random.default_rng(7)
m = 40
w_rough = rng.uniform(0.5, 1.5, m)
D_rough = rng.uniform(0.1, 10.0, m - 1)
u_steep = rng.uniform(-10, 10, m)
right, left = edge_rates(w_rough, D_rough, u_steep)
boltz = np.exp(-u_steep)
one_way = right * boltz[:-1]
rough_residual = np.max(np.abs(one_way - left * boltz[1:]) / one_way)
assert rough_residual < 1e-13

u_rough = rng.uniform(-3, 3, m)
right, left = edge_rates(w_rough, D_rough, u_rough)
boltz = np.exp(-u_rough)
for dt in (1e-3, 1.0, 1e3):
    for source in range(m):
        C0 = np.zeros(m)
        C0[source] = 1.0
        C1 = implicit_step(C0, w_rough, right, left, dt)
        assert C1.min() > 0
        # Large steps amplify round-off by the largest dt*rate, about 1e5.
        assert abs(w_rough @ C1 / (w_rough @ C0) - 1) < 1e-8
    r0 = rng.uniform(0.5, 2.0, m)
    r1 = implicit_step(r0 * boltz, w_rough, right, left, dt) / boltz
    assert r1.min() > r0.min() - 1e-8 and r1.max() < r0.max() + 1e-8
    assert np.sum(w_rough * boltz * r1**2) < np.sum(w_rough * boltz * r0**2)

u_mild = 0.3 * u_rough
right, left = edge_rates(w_rough, D_rough, u_mild)
C = np.zeros(m)
C[0] = 1.0
dose0 = w_rough @ C
for _ in range(200):
    C = implicit_step(C, w_rough, right, left, 1e3)
target = dose0 * np.exp(-u_mild) / (w_rough @ np.exp(-u_mild))
assert np.max(np.abs(C / target - 1)) < 1e-6

# --- Five-cell comparison with central differences at a large energy drop
du_demo, dt_demo = 4.0, 0.1
point = np.array([0.0, 0.0, 1.0, 0.0, 0.0])
ones5 = np.ones(5)
right, left = edge_rates(ones5, np.ones(4), du_demo * np.arange(5))
sg_demo = implicit_step(point, ones5, right, left, dt_demo)
central_demo = implicit_step(point, ones5, np.full(4, 1 - du_demo / 2),
                             np.full(4, 1 + du_demo / 2), dt_demo)
assert sg_demo.min() > 0 and central_demo.min() < 0

# --- Mean and variance in a constant field: h = D = 1
du, dt, count, m = 1.5, 2.0, 5, 801
site = np.arange(m) - m // 2
C = (site == 0).astype(float)
right, left = edge_rates(np.ones(m), np.ones(m - 1), du * site)
for _ in range(count):
    C = implicit_step(C, np.ones(m), right, left, dt)
mean = site @ C
variance = (site - mean)**2 @ C
assert abs(mean + count * du * dt) < 1e-8
assert abs(variance - count * (du / np.tanh(du / 2) * dt
                              + (du * dt)**2)) < 1e-7


# --- Orders of accuracy with a drifting Gaussian: D = du/dx = 1
def gaussian_case(cells):
    length, duration = 30.0, 2.0
    h = length / cells
    x = (np.arange(cells) + 0.5) * h
    widths = np.full(cells, h)
    right, left = edge_rates(widths, np.ones(cells - 1), x)
    G = np.zeros((cells, cells))
    i = np.arange(cells - 1)
    G[i, i] -= right / h
    G[i + 1, i] += right / h
    G[i + 1, i + 1] -= left / h
    G[i, i + 1] += left / h
    start = np.exp(-(x - 17)**2 / 2) / np.sqrt(2 * np.pi)
    var = 1 + 2 * duration
    exact = np.exp(-(x - 15)**2 / (2 * var)) / np.sqrt(2 * np.pi * var)
    semi = expm(G * duration) @ start
    return np.max(np.abs(semi - exact)), semi, start, widths, right, left


space_errors = [gaussian_case(n)[0] for n in (75, 150, 300)]
space_ratio = space_errors[1] / space_errors[2]
assert 3.7 < space_ratio < 4.3
_, semi, start, widths, right, left = gaussian_case(150)
time_errors = []
for count in (100, 200):
    C = start.copy()
    for _ in range(count):
        C = implicit_step(C, widths, right, left, 2.0 / count)
    time_errors.append(np.max(np.abs(C - semi)))
time_ratio = time_errors[0] / time_errors[1]
assert 1.9 < time_ratio < 2.1

# --- Boron example: rough typical transport parameters at the anneal temperature
T = 1000.0 + const.zero_Celsius
V_T = const.k * T / const.e
n_i = 1e19                 # cm^-3
D_neutral = 0.1            # nm^2/s
D_hole = 1.4               # nm^2/s, multiplies p/n_i
arsenic_plateau = 5e19     # cm^-3
arsenic_edge, arsenic_width = 80.0, 15.0   # nm
dose, depth, straggle = 2e12, 100.0, 40.0  # cm^-2, nm, nm
length, anneal = 300.0, 30.0              # nm, s
NM_TO_CM = 1e-7


def arsenic(x, width=arsenic_width):
    return 0.5 * arsenic_plateau * erfc((x - arsenic_edge) / width)


def neutral_energy(x, time, C, ni=n_i):
    return -np.arcsinh(arsenic(x) / (2 * ni))


def initial_boron(faces):
    cumulative = ndtr((faces - depth) / straggle)
    return (dose / NM_TO_CM * np.diff(cumulative) / np.diff(faces)
            / (cumulative[-1] - cumulative[0]))


def run(cells=600, steps=300, seconds=anneal, energy=neutral_energy,
        drift=1.0, sink=False):
    faces = np.linspace(0, length, cells + 1)
    x = 0.5 * (faces[1:] + faces[:-1])
    widths = np.diff(faces)
    C = initial_boron(faces)
    left_side = x < arsenic_edge
    before = widths[left_side] @ C[left_side] * NM_TO_CM
    dt = seconds / steps
    for k in range(steps):
        u = energy(x, (k + 1) * dt, C)
        D = D_neutral + D_hole * np.exp(0.5 * (u[1:] + u[:-1]))
        right, left = edge_rates(widths, D, drift * u)
        loss = 0.0
        if sink:
            loss = 2 * (D_neutral + D_hole * np.exp(u[0])) / widths[0]
        C = implicit_step(C, widths, right, left, dt, loss)
    total = widths @ C * NM_TO_CM
    assert C.min() > 0
    assert sink or abs(total / dose - 1) < 1e-7
    after = widths[left_side] @ C[left_side] * NM_TO_CM
    return {"x": x, "C": C, "gain": after - before, "before": before,
            "after": after, "total": total}


base = run()
no_drift = run(drift=0.0)
finer_mesh = run(cells=1200)
finer_time = run(steps=600)
single_step = run(steps=1)
assert abs(base["total"] / dose - 1) < 1e-11
assert base["gain"] > no_drift["gain"]


def percent_shift(result):
    return 100 * (result["gain"] / base["gain"] - 1)


assert abs(percent_shift(finer_mesh)) < 1
assert abs(percent_shift(finer_time)) < 1

# Independent nonconservative spatial discretization and adaptive time integrator
nodes = np.linspace(0, length, 1201)
h = nodes[1] - nodes[0]
u = neutral_energy(nodes, 0, None)
u1 = np.gradient(u, nodes, edge_order=2)
u2 = np.gradient(u1, nodes, edge_order=2)
D = D_neutral + D_hole * np.exp(u)
D1 = D_hole * np.exp(u) * u1
slope_factor = D1 + D * u1
upper = (D / h**2 + slope_factor / (2 * h))[:-1]
lower = (D / h**2 - slope_factor / (2 * h))[1:]
upper[0] = 2 * D[0] / h**2
lower[-1] = 2 * D[-1] / h**2
operator = diags([lower, -2 * D / h**2 + D1 * u1 + D * u2, upper],
                 [-1, 0, 1], format="csc")
norm = ndtr((length - depth) / straggle) - ndtr(-depth / straggle)
start = (np.exp(-(nodes - depth)**2 / (2 * straggle**2))
         / (straggle * np.sqrt(2 * np.pi) * norm))
reference = solve_ivp(lambda t, c: operator @ c, (0, anneal), start,
                      method="BDF", jac=operator, rtol=1e-7, atol=1e-12)
assert reference.success
ref_C = reference.y[:, -1] * dose / NM_TO_CM
part = nodes <= arsenic_edge + 1e-9
ref_gain = dose * trapezoid(reference.y[part, -1] - start[part], nodes[part])
profile_difference = np.max(np.abs(np.interp(base["x"], nodes, ref_C)
                                   - base["C"])) / base["C"].max()
assert profile_difference < 5e-3
assert abs(ref_gain / base["gain"] - 1) < 0.01

# Local neutrality, equilibrium share, and explicit-step positivity limit
x = base["x"]
u = neutral_energy(x, 0, None)
n_ratio = np.exp(-u[0])
root = max(np.roots([1, -arsenic(x[0]) / n_i, -1]))
assert abs(n_ratio / root - 1) < 1e-12
weights = np.exp(-u)
equilibrium_share = weights[x < arsenic_edge].sum() / weights.sum()
long_run = run(steps=40, seconds=4e6)
assert abs(long_run["after"] / dose - equilibrium_share) < 1e-6
widths = np.full(len(x), x[1] - x[0])
D_edge = D_neutral + D_hole * np.exp(0.5 * (u[1:] + u[:-1]))
right, left = edge_rates(widths, D_edge, u)
outflow = np.zeros(len(x))
outflow[:-1] += right
outflow[1:] += left
explicit_limit = np.min(widths / outflow)
sg_residual = np.max(np.abs(right * weights[:-1] - left * weights[1:])
                     / (right * weights[:-1]))
du = np.diff(u)
central_residual = np.max(np.abs((1 - du / 2) - (1 + du / 2) * np.exp(-du)))
assert sg_residual < 1e-13 < central_residual


# --- Size neglected effects by changing the model
def feedback_energy(x, time, C):
    return -np.arcsinh((arsenic(x) - C) / (2 * n_i))


permittivity = 11.7 * const.epsilon_0
debye_nm = np.sqrt(permittivity * V_T / (2 * const.e * n_i * 1e6)) * 1e9
v = -u.copy()
coupling = (debye_nm / widths[0])**2
for _ in range(30):
    edge_difference = np.diff(v)
    curvature = np.zeros_like(v)
    curvature[:-1] += edge_difference
    curvature[1:] -= edge_difference
    residual = coupling * curvature - np.sinh(v) + arsenic(x) / (2 * n_i)
    band = np.zeros((3, len(v)))
    band[0, 1:] = band[2, :-1] = coupling
    band[1] = -2 * coupling - np.cosh(v)
    band[1, 0] += coupling
    band[1, -1] += coupling
    update = solve_banded((1, 1), band, -residual)
    v += update
    if np.max(np.abs(update)) < 1e-11:
        break
assert np.max(np.abs(update)) < 1e-10
poisson_u = -v

D_arsenic = 0.1 * n_ratio  # nm^2/s; rough intrinsic value times n/n_i


def spreading_energy(x, time, C):
    width = np.sqrt(arsenic_width**2 + 4 * D_arsenic * time)
    return -np.arcsinh(arsenic(x, width) / (2 * n_i))


N_c = 2 * (2 * np.pi * 1.08 * const.m_e * const.k * T
           / const.h**2)**1.5 * 1e-6


def degenerate_energy(x, time, C):
    simple = neutral_energy(x, time, C)
    return simple - n_i * np.exp(-simple) / (np.sqrt(8) * N_c)


# Rough self-diffusivity (cm^2/s) times silicon atom density (cm^-3)
interstitial_transport = 1e-16 * 5e22
extra_time = dose * depth * NM_TO_CM / interstitial_transport
variants = {
    "boron feedback on potential": run(energy=feedback_energy),
    "space charge (Poisson)": run(energy=lambda x, t, C: poisson_u),
    "arsenic spreading (constant diffusivity, no field on arsenic)": run(energy=spreading_energy),
    "electron degeneracy (potential corrected at fixed electron density)": run(energy=degenerate_energy),
    "n_i lowered to 7e18 cm^-3": run(
        energy=lambda x, t, C: neutral_energy(x, t, C, 7e18)),
    "transient enhanced diffusion (uniform interstitial excess)": run(seconds=anneal + extra_time),
}
absorbing = run(sink=True)
max_slope = np.max(np.abs(du)) / widths[0]

print(f"temperature = {T:.2f} K; thermal voltage = {V_T:.5f} V")
print(f"intrinsic density n_i = {n_i:.2e} cm^-3")
print(f"boron D_0 = {D_neutral*1e-14:.2e}, D_p = {D_hole*1e-14:.2e} cm^2/s")
print(f"arsenic plateau = {arsenic_plateau:.2e} cm^-3")
print(f"arsenic edge = {arsenic_edge:.1f} nm; erfc width = {arsenic_width:.1f} nm")
print(f"boron dose = {dose:.2e} cm^-2; anneal = {anneal:.1f} s")
print(f"boron depth = {depth:.1f} nm; straggle = {straggle:.1f} nm")
print(f"domain = {length:.1f} nm; cells = {len(x)}; cell width = {widths[0]:.2f} nm")
print(f"time step = {anneal/300:.3f} s; explicit limit = {explicit_limit:.4f} s")
print(f"plateau n/n_i = {n_ratio:.4f}; reduced boron energy = {u[0]:.4f}")
print(f"plateau boron diffusivity = {(D_neutral+D_hole/n_ratio)*1e-14:.3e} cm^2/s")
print(f"largest field = {V_T*max_slope*1e7:.3e} V/cm")
print(f"field energy over a 0.3 nm jump / kT = {0.3*max_slope:.4f}")
print(f"largest |du| per edge = {np.max(np.abs(du)):.5f}")
print(f"Boltzmann residual, SG / one-way flux = {sg_residual:.2e}")
print(f"Boltzmann residual, central (units D C/h) = {central_residual:.2e}")
print(f"rough-potential SG residual / one-way flux = {rough_residual:.2e}")
print(f"five-cell demo: du = {du_demo:.1f}, D dt/h^2 = {dt_demo:.1f}")
print(f"five-cell minimum: SG = {sg_demo.min():.3e}, central = {central_demo.min():.3e}")
print(f"Gaussian errors, h=0.4,0.2,0.1: {', '.join(f'{e:.3e}' for e in space_errors)}")
print(f"error ratio on halving: mesh = {space_ratio:.3f}, time = {time_ratio:.3f}")
print("depth (nm): boron initial, final, final without drift (cm^-3)")
initial = initial_boron(np.linspace(0, length, len(x) + 1))
for position in (50, 70, 80, 90, 100, 110, 150):
    values = [np.interp(position, x, a)
              for a in (initial, base["C"], no_drift["C"])]
    print(f"  {position}: {values[0]:.4e}, {values[1]:.4e}, {values[2]:.4e}")
peak = np.argmax(base["C"])
print(f"final boron peak = {base['C'][peak]:.4e} cm^-3 at {x[peak]:.2f} nm")
print(f"minimum final boron = {base['C'].min():.3e} cm^-3")
print(f"relative dose error = {base['total']/dose-1:.2e}")
print(f"arsenic-side dose: {base['before']:.5e} -> {base['after']:.5e} cm^-2")
print(f"arsenic-side gain = {base['gain']:.4e} cm^-2")
print(f"gain without drift = {no_drift['gain']:.4e} cm^-2")
print(f"gain by independent solver = {ref_gain:.4e} cm^-2")
print(f"largest profile difference / peak = {profile_difference:.2e}")
print(f"gain shift: half mesh = {percent_shift(finer_mesh):.4f} %")
print(f"gain shift: half time step = {percent_shift(finer_time):.4f} %")
print(f"gain shift: one 30 s step = {percent_shift(single_step):.2f} %")
print(f"arsenic-side share: final = {100*base['after']/dose:.3f} %")
print(f"arsenic-side share: equilibrium = {100*equilibrium_share:.3f} %")
print(f"Debye length = {debye_nm:.3f} nm; N_c = {N_c:.3e} cm^-3")
print(f"arsenic diffusivity used = {D_arsenic*1e-14:.2e} cm^2/s")
print(f"equivalent extra time from implant damage (uniform interstitial excess) = {extra_time:.2f} s")
for label, result in variants.items():
    print(f"gain shift: {label} = {percent_shift(result):.2f} %")
print(f"absorbing-surface dose loss = {dose-absorbing['total']:.3e} cm^-2")
print("all assertions hold")
```

Output:

```
temperature = 1273.15 K; thermal voltage = 0.10971 V
intrinsic density n_i = 1.00e+19 cm^-3
boron D_0 = 1.00e-15, D_p = 1.40e-14 cm^2/s
arsenic plateau = 5.00e+19 cm^-3
arsenic edge = 80.0 nm; erfc width = 15.0 nm
boron dose = 2.00e+12 cm^-2; anneal = 30.0 s
boron depth = 100.0 nm; straggle = 40.0 nm
domain = 300.0 nm; cells = 600; cell width = 0.50 nm
time step = 0.100 s; explicit limit = 0.0833 s
plateau n/n_i = 5.1926; reduced boron energy = -1.6472
plateau boron diffusivity = 3.696e-15 cm^2/s
largest field = 7.221e+04 V/cm
field energy over a 0.3 nm jump / kT = 0.0197
largest |du| per edge = 0.03291
Boltzmann residual, SG / one-way flux = 4.63e-16
Boltzmann residual, central (units D C/h) = 2.92e-06
rough-potential SG residual / one-way flux = 1.83e-15
five-cell demo: du = 4.0, D dt/h^2 = 0.1
five-cell minimum: SG = 1.986e-05, central = -6.547e-02
Gaussian errors, h=0.4,0.2,0.1: 1.491e-03, 3.754e-04, 9.406e-05
error ratio on halving: mesh = 3.991, time = 1.990
depth (nm): boron initial, final, final without drift (cm^-3)
  50: 9.1897e+16, 9.2538e+16, 9.2268e+16
  70: 1.5151e+17, 1.6031e+17, 1.5172e+17
  80: 1.7713e+17, 1.9393e+17, 1.7731e+17
  90: 1.9454e+17, 1.8728e+17, 1.9251e+17
  100: 2.0071e+17, 1.8097e+17, 1.9608e+17
  110: 1.9454e+17, 1.8360e+17, 1.8966e+17
  150: 9.1897e+16, 9.3214e+16, 9.3214e+16
final boron peak = 1.9666e+17 cm^-3 at 83.25 nm
minimum final boron = 2.484e+12 cm^-3
relative dose error = -1.08e-14
arsenic-side dose: 6.08434e+11 -> 6.31729e+11 cm^-2
arsenic-side gain = 2.3295e+10 cm^-2
gain without drift = 3.8752e+09 cm^-2
gain by independent solver = 2.3296e+10 cm^-2
largest profile difference / peak = 9.24e-05
gain shift: half mesh = 0.0076 %
gain shift: half time step = 0.0034 %
gain shift: one 30 s step = -2.47 %
arsenic-side share: final = 31.586 %
arsenic-side share: equilibrium = 62.828 %
Debye length = 1.883 nm; N_c = 2.462e+20 cm^-3
arsenic diffusivity used = 5.19e-15 cm^2/s
equivalent extra time from implant damage (uniform interstitial excess) = 4.00 s
gain shift: boron feedback on potential = 1.00 %
gain shift: space charge (Poisson) = -1.15 %
gain shift: arsenic spreading (constant diffusivity, no field on arsenic) = -5.32 %
gain shift: electron degeneracy (potential corrected at fixed electron density) = -0.00 %
gain shift: n_i lowered to 7e18 cm^-3 = -9.70 %
gain shift: transient enhanced diffusion (uniform interstitial excess) = 13.34 %
absorbing-surface dose loss = 4.006e+09 cm^-2
all assertions hold
```
